# Boron along a grain boundary: comments on the penetration law

**The result under comment.** A laser-crystallised silicon film has large grains and one straight boundary running away from a boron-doped edge. Let $z$ be the distance from that edge along the boundary, $x$ the distance from the boundary into a grain, and $t$ the anneal time. The lattice diffusivity is $D$; the boundary is a slab of width $\delta$ and diffusivity $D_{gb}$. Write

$$P=s\,\delta D_{gb},\qquad \beta=\frac{P}{2D\sqrt{Dt}},\qquad w=\frac{z}{\sqrt{\beta Dt}} .$$

Fisher's model gives $\ln\bar C$ linear in $z$, with decay length $L=[P\sqrt{\pi t/D}/2]^{1/2}$. The Whipple–Le Claire relation reads

$$P=K_0\sqrt{D/t}\,\left(-\frac{\partial\ln\bar C}{\partial z^{6/5}}\right)^{-5/3},$$

with $K_0=$ 1.322. The comments below derive the first, rebuild the second from a small solvable model, and compare $K_0$ with the model's coefficient at four scaled depths $w$, for $\beta\to\infty$ and for $\beta=10$.

**On "segregation".** The convention is $s=C_{gb}/C(x=0^+)$, a constant ratio of slab to adjacent lattice concentration. The quantities $D$, $D_{gb}$ and $s$ do not depend on concentration. The edge holds the lattice at $C_0$ for all $t>0$, and the film starts free of boron. Top and bottom faces are sealed, so nothing varies through the thickness. Conservation in the slab gives

$$s\delta\,\frac{\partial C}{\partial t}=P\,\frac{\partial^2C}{\partial z^2}+2D\,\frac{\partial C}{\partial x}\qquad (x=0^+).$$

The factor 2 counts the two grains. If the storage term on the left is dropped, $s$, $\delta$ and $D_{gb}$ enter through $P$ alone. A profile then yields their product, and $D_{gb}$ follows once $s\delta$ is known.

**On "linear in depth".** Fisher's closure treats the boundary concentration at each $z$ as if it had held its present value since $t=0$. The lattice profile is then a complementary error function of $x$, whose gradient at the boundary is $-C/\sqrt{\pi Dt}$. Without storage,

$$P\,\frac{\partial^2C}{\partial z^2}=\frac{2D}{\sqrt{\pi Dt}}\,C ,$$

and the decaying solution is $e^{-z/L}$ with the stated $L$. In the scaled depth this is $\exp(-w\,\pi^{-1/4})$.

**On what the closure leaves out.** The boundary concentration at fixed $z$ rises during the anneal. Each increment starts its own error-function profile, so the leak is a sum over increments. For a linear rise $C=Bt$ the flux into one grain is

$$B\int_0^t\sqrt{\frac{D}{\pi(t-\tau)}}\,d\tau=2\,C\sqrt{\frac{D}{\pi t}},$$

twice Fisher's value at the same present concentration.

**On the smallest model that keeps the history.** Take a comb: the boundary is the spine, and the lattice beside it is a set of independent lines along $x$. Lattice diffusion along $z$ and slab storage are dropped, and the leak is kept in full. With Laplace variable $p$, each line carries $e^{-x\sqrt{p/D}}$, and the spine obeys $P\,\hat C''=2\sqrt{pD}\,\hat C$. Setting $q=pt$,

$$\hat C(0,z,p)=\frac{C_0}{p}\,e^{-w q^{1/4}} .$$

Let $d$ be the grain width, with one boundary per width, and let $\bar C$ be the lattice boron averaged over $d$. Integrating both sides of the boundary over $x$ gives

$$\bar C=\frac{2C_0\sqrt{Dt}}{d}\,G(w),$$

where $G$ is the inverse transform of $q^{-3/2}e^{-wq^{1/4}}$ at unit scaled time. This requires $d\gg\sqrt{Dt}$, so that neighbouring boundaries do not overlap.

**On the closed form.** Expanding the exponential and inverting term by term,

$$G(w)=\sum_{n=0}^{\infty}\frac{(-w)^n}{n!\,\Gamma(\tfrac32-\tfrac n4)},$$

with $1/\Gamma=0$ at the poles of $\Gamma$. A positive integral is better suited to large $w$. It follows from

$$e^{-w\sqrt r}=\int_0^\infty\frac{w\,e^{-w^2/4v}}{2\sqrt\pi\,v^{3/2}}\,e^{-vr}\,dv$$

with $r=\sqrt q$, because $q^{-3/2}e^{-v\sqrt q}$ inverts to $2\,\mathrm{ierfc}(v/2)$:

$$G(w)=\frac{w}{\sqrt\pi}\int_0^\infty\frac{e^{-w^2/4v}}{v^{3/2}}\,\mathrm{ierfc}\!\left(\frac v2\right)dv .$$

Here $\mathrm{ierfc}(y)=e^{-y^2}/\sqrt\pi-y\,\mathrm{erfc}(y)$. At $w=2$ both forms give $G=$ 0.14004.

**On the power 6/5.** Define the local slope $g=-d\ln G/dw$. At $w=0$ the series gives the finite value $\Gamma(3/2)/\Gamma(5/4)=$ 0.978, so $\ln G$ starts out linear. At large $w$, steepest descent applies to $q-wq^{1/4}$. The saddle is $q=(w/4)^{4/3}$, and

$$G\simeq\sqrt{\frac{2}{3\pi}}\left(\frac4w\right)^{4/3}\exp\!\left[-3\left(\frac w4\right)^{4/3}\right].$$

The local power of depth therefore goes from 1 near the source to 4/3 far away. The power 6/5 lies between them. To locate it, form the slope against $w^{6/5}$:

$$m(w)=-\frac{d\ln G}{d(w^{6/5})}=\frac{5\,g(w)}{6\,w^{1/5}} .$$

The table below shows $m$ smaller at $w=6$ than at $w=3$ and at $w=12$, so $m$ has a minimum in that interval. At the minimum $g$ varies locally as $w^{1/5}$, and $\ln G$ then follows $w^{6/5}$ to first order in the change of slope. The straight line against $z^{6/5}$ is thus a tangent property of a curve whose power drifts.

**On the coefficient.** From the definition of $w$, $z^{6/5}=w^{6/5}\,[P/(2\sqrt{D/t})]^{3/5}$. Hence

$$P=K(w)\sqrt{D/t}\left(-\frac{\partial\ln\bar C}{\partial z^{6/5}}\right)^{-5/3},\qquad K(w)=2\,m(w)^{5/3}.$$

This is an identity of the comb at each depth. The Whipple–Le Claire relation replaces $K(w)$ by the constant $K_0$, which amounts to setting $m=$ 0.780.

| $w$ | $g$, comb | $m$, comb | $K$, comb | $K$ at $\beta=10$ |
|---|---|---|---|---|
| 3 | 1.16 | 0.777 | 1.31 | 1.29 |
| 6 | 1.31 | 0.762 | 1.27 | 1.25 |
| 9 | 1.43 | 0.768 | 1.29 | 1.27 |
| 12 | 1.54 | 0.780 | 1.32 | 1.31 |

At these four depths the comb's $K$ lies within 5 percent of $K_0$. The last column belongs to the next comment.

**On the general statement.** Now restore lattice diffusion along $z$. Split $C=C_v+u$, where $C_v=C_0\,\mathrm{erfc}[z/(2\sqrt{Dt})]$ is the profile without a boundary. From here on $\bar C$ means the averaged excess $u$, so the direct lattice profile must be subtracted or have died out. Take a sine transform in $z$ with wave number $k$ and a Laplace transform in $t$, and put $\kappa^2=k^2+p/D$. The excess decays as $e^{-\kappa x}$, and the slab balance without storage gives

$$\hat u(x=0)=\frac{P\,k\,C_0}{D\kappa^2\,(2D\kappa+Pk^2)} .$$

Integration over both grains multiplies this by $2/\kappa$. Set $U=k\sqrt{\beta Dt}$ and redefine $q=(p+Dk^2)t$. The shift in $p$ supplies a factor $e^{-U^2/\beta}$, and what remains is proportional to

$$U\,e^{-U^2/\beta}\,\frac{q^{-3/2}}{\sqrt q+U^2}.$$

Write $1/(\sqrt q+U^2)=\int_0^\infty e^{-v(\sqrt q+U^2)}dv$ and invert both transforms. The sine inverse of $Ue^{-\sigma U^2}$ is $w\,e^{-w^2/4\sigma}/(2\sqrt\pi\,\sigma^{3/2})$, so

$$G_\beta(w)=\frac{w}{\sqrt\pi}\int_0^\infty\frac{e^{-w^2/4\sigma}}{\sigma^{3/2}}\,\mathrm{ierfc}\!\left(\frac v2\right)dv,\qquad \sigma=v+\frac1\beta .$$

This is Whipple's constant-source solution, integrated over $x$, in the limit $D_{gb}/D\to\infty$ at fixed $\beta$. The comb is its limit $\beta\to\infty$: lattice diffusion along $z$ enters as the shift $1/\beta$. At $\beta=10$ and the four tabulated depths, $K$ stays within 8 percent of $K_0$.

**On "type B".** The storage term has its own parameter, $\alpha=s\delta/(2\sqrt{Dt})$. Keeping it in the comb changes the exponent to $-wq^{1/4}\sqrt{1+\alpha\sqrt q}$. Evaluated at the saddle, the first-order change is $-\alpha w^2/8$, which adds $\alpha w/4$ to $g$. Dropping storage therefore requires $\alpha w/4\ll g$. Together with isolated boundaries, the ordering is $s\delta\ll\sqrt{Dt}\ll d$.

**On numbers.** The following parameters are assumed for a model film: $D=$ 10⁻¹⁵ cm²/s, $D_{gb}=$ 10⁻¹¹ cm²/s, $\delta=$ 0.5 nm, $s=$ 2 and $d=$ 2000 nm. The boundary is taken as long enough to act as semi-infinite. After an anneal of 14400 s,

- $\sqrt{Dt}=$ 37.9 nm and $P=$ 1.00 × 10⁻¹⁸ cm³/s;
- $\beta=$ 132 and $\alpha=$ 0.0132.

Evaluate $G_\beta$ at $z=$ 2600 nm and $z=$ 4000 nm, which are $w=$ 5.97 and $w=$ 9.18. At the nearer point $\bar C/C_0=$ 4.41 × 10⁻⁵. At the farther point storage would add 0.0302 to $g$; it is left out here.

The chord of $\ln\bar C$ against $z^{6/5}$ has a slope of magnitude 5.20 × 10⁻⁴ nm$^{-6/5}$. Inserted in the Whipple–Le Claire relation, it returns $P=$ 1.03 × 10⁻¹⁸ cm³/s, which is 1.03 times the value put in.

The same two points read with Fisher's law give a decay length of 317 nm, where his formula predicts 580 nm from the known $P$. Inverting his formula,

$$P_F=2L^2\sqrt{\frac{D}{\pi t}},$$

returns 2.99 × 10⁻¹⁹ cm³/s, or 0.299 times the true value. The comb accounts for the deficit: a local slope $g$ read as Fisher's gives $P_F/P=1/(\sqrt\pi\,g^2)$. Every tabulated $g$ exceeds Fisher's $\pi^{-1/4}=$ 0.751, so at those depths his inversion underestimates $P$.